\section*{Farthest-point selection of phase-change training structures and its covering radius}

\section{A radius that falls and one that does not}

Structures were chosen one at a time from a pool of 150 crystalline, liquid and amorphous configurations. Between the third and the twelfth choice, the largest distance from any pool structure to its nearest chosen structure fell from 0.530 to 0.220. The same quantity for single atoms stayed at 1.80. Both are pure numbers measured on the same feature scale. The first must not rise when structures are added, and neither must the second, but neither is obliged to fall at every step. Part of the reason lies in the descriptor. It averages over atoms, so a structure can be well covered while one of its atoms is not. The complete standstill of the second radius is particular to this pool; in another pool it may fall too.

\section{Descriptor and distance}

For atom $i$, let $r_{ij}$ and $\mathbf u_{ij}$ be the distance and unit vector linking it to neighbour $j$. A channel $c$ fixes the neighbour type (like or unlike species) and a radial centre $r_c$. The neighbour weight is
\begin{equation}
w^c_{ij}=\tfrac12\left[1+\cos\frac{\pi r_{ij}}{r_{\rm cut}}\right]
\exp\left[-\frac{(r_{ij}-r_c)^2}{2\sigma^2}\right]
\end{equation}
for neighbours of the right type with $r_{ij}<r_{\rm cut}$, and zero otherwise. Here $r_{\rm cut}=0.55$ nm, $\sigma=0.05$ nm and $r_c=0.30$, 0.40 or 0.50 nm. The features are
\begin{equation}
p_{icl}=\sum_{jk}w^c_{ij}w^c_{ik}P_l(\mathbf u_{ij}\cdot\mathbf u_{ik}),\qquad l=0,\dots,4,
\label{power}
\end{equation}
with $P_l$ the Legendre polynomials. Six channels and five values of $l$ give $F=30$ features. They contain distances and angles alone, so translation and rotation leave them unchanged. So does reflection: mirror images are not told apart.

The double sum can be avoided. For $l=2$, define $Q=\sum_j w_j(\mathbf u_j\mathbf u_j^T-I/3)$, dropping the labels $i$ and $c$. Since $\mathbf u_j$ has unit length and $I:I=3$,
\begin{align}
Q:Q&=\sum_{jk}w_jw_k\left[(\mathbf u_j\cdot\mathbf u_k)^2-\tfrac13-\tfrac13+\tfrac39\right]\nonumber\\
&=\sum_{jk}w_jw_k\left[(\mathbf u_j\cdot\mathbf u_k)^2-\tfrac13\right].
\end{align}
Because $P_2(t)=\tfrac32(t^2-\tfrac13)$, the feature is $\tfrac32\,Q:Q$, which needs a single sum over neighbours.

Each feature is divided by its standard deviation $s_f$ over all atoms of the pool, and is then averaged over the $n$ atoms of a structure:
\begin{equation}
X_f(A)=\frac1n\sum_{i\in A}\frac{p_{if}}{s_f},\qquad
d(A,B)=\left[\frac1F\sum_f\bigl(X_f(A)-X_f(B)\bigr)^2\right]^{1/2}.
\end{equation}
The average removes any dependence on atom numbering. This $d$ is a Euclidean distance times a constant, so it obeys the triangle inequality. Two different structures may still have $d=0$ if the features fail to separate them.

\section{Why the covering radius cannot rise}

For a pool $P$ and a nonempty selection $S$, define
\begin{equation}
m_S(x)=\min_{s\in S}d(x,s),\qquad R(S;P)=\max_{x\in P}m_S(x).
\end{equation}
Let $S\subseteq T$. The minimum defining $m_T(x)$ runs over every member of $S$ and possibly more, so $m_T(x)\le m_S(x)$ for each $x$. Let $x^*$ attain the maximum for $T$. Then
\begin{equation}
R(T;P)=m_T(x^*)\le m_S(x^*)\le R(S;P).
\label{mono}
\end{equation}
The selection rule and the triangle inequality play no part. The decrease need not be strict: for the pool $\{-1,0,1\}$ on a line, both $\{0\}$ and $\{0,1\}$ have radius 1.

The proof does require a fixed pool, a fixed distance and additions without removals. If structures $Q$ join the pool, splitting the maximum gives
\begin{equation}
R(S;P\cup Q)=\max\{R(S;P),R(S;Q)\},
\end{equation}
which can be larger than before. Five structures chosen from the crystals cover the crystals to 0.167, but cover the full pool only to 0.959. Rescaling also breaks the comparison: doubling every feature doubles $R$ with no change in the selection. The scales $s_f$ must therefore be frozen before the first choice.

\section{The scheme}

Farthest-point sampling adds the structure at which $m_S$ is largest.
\begin{verbatim}
input: vectors X[1..N], first index a, limit K, tolerance tol
S = [a]
m[x] = d(X[x], X[a])  for all x
R = max(m)
while size(S) < K and R > tol:
    b = lowest index with m[b] = R
    append b to S
    for all x: m[x] = min(m[x], d(X[x], X[b]))
    R_new = max(m)
    require R_new <= R
    R = R_new
return S, R
\end{verbatim}
With $tol\ge0$, the loop stops before it can choose a structure twice, since a chosen structure has $m=0$. Because of the minimum, the line \texttt{require} holds whatever the features are. It can fail only through a faulty update or an undefined distance, and it detects neither changed features nor a poor descriptor. An independent check recomputes $R$ from its definition, using the selected indices. This was done for all 150 selection sizes of the example, and the radius never rose. The smallest fall was about $10^{-6}$, so the plateaus allowed by Eq.~(\ref{mono}) did not occur here.

\subsection{Separation and the factor of two}

Write $R_k$ for the radius after $k$ choices, and suppose $R_k>0$. The smallest pair distance within $S_{k+1}$ equals $R_k$. For $k=1$ the single pair has distance $R_1$ by construction. For larger $k$, assume that the smallest old pair distance is $R_{k-1}$. The new point lies $R_k$ from its nearest predecessor, and $R_{k-1}\ge R_k$ by Eq.~(\ref{mono}). The smaller of the two is $R_k$, which completes the induction.

Now let any $k$ centres cover the pool with radius $R_k^*$, the smallest possible. The $k+1$ points of $S_{k+1}$ must share these $k$ centres, so two of them, $x$ and $y$, have the same centre $c$. Hence
\begin{equation}
R_k\le d(x,y)\le d(x,c)+d(c,y)\le 2R_k^*.
\label{two}
\end{equation}
Here the triangle inequality is essential. Exhaustive search on a subpool of 22 structures gave $R_k/R_k^*=1.52$, 1.63 and 1.25 for $k=2$, 3 and 4, with centres restricted to the subpool.

Equation~(\ref{two}) also bounds an optimum that is too costly to find. With $k=12$ and each of the 150 structures used in turn as the start, the final radius lay between 0.207 and 0.231. The largest value gives $R_{12}^*\ge0.231/2>0.115$, and the smallest gives $R_{12}^*\le0.207$.

\subsection{How many structures a smaller radius needs}

Suppose the descriptor vectors lie in a $D$-dimensional ball of radius $\rho$. Open balls of radius $R_k/2$ around the $k+1$ separated points do not overlap, and all fit inside a ball of radius $\rho+R_k/2$. Comparing volumes,
\begin{equation}
(k+1)\left(\frac{R_k}{2}\right)^D\le\left(\rho+\frac{R_k}{2}\right)^D .
\end{equation}
Taking the $D$th root and collecting $R_k$ gives
\begin{equation}
R_k\le\frac{2\rho}{(k+1)^{1/D}-1}.
\end{equation}
For large $k$ this bound falls as $k^{-1/D}$, so halving it takes about $2^D$ times as many structures. In the example, $R_{20}=0.192$ and $R_{80}=0.126$. Reading these two values as a power law gives an apparent $D=\ln4/\ln(0.192/0.126)\approx3.3$. This is not a measured dimension: at $k=80$ more than half of the finite pool has been used, and the radius must reach zero at $k=150$.

\section{When every phase is represented}

Diversity in descriptor space does not by itself guarantee that each labelled phase is chosen. Let $g_C$ be the smallest distance between a member of class $C$ and a structure outside it. If $S$ contains no member of $C$, each $x\in C$ has $m_S(x)\ge g_C$, and so $R(S)\ge g_C$. Turned round,
\begin{equation}
R(S)<g_C\quad\Longrightarrow\quad S\cap C\ne\emptyset .
\end{equation}
The crystals have $g_C=0.418$. Since $R_4=0.460$ and $R_5=0.383$, their presence is guaranteed from $k=5$. The liquid and amorphous classes both have $g_C=0.264$. A crystal and a structure of another class are at least 0.418 apart, so this closest pair is one liquid and one amorphous structure. With $R_7=0.272$ and $R_8=0.259$, both classes are guaranteed from $k=8$. In fact the first three choices were a crystal, a liquid and an amorphous structure. The condition is sufficient, not necessary. If labels are available and representation is required, one member of each class can be placed in $S$ at the start; Eq.~(\ref{mono}) still holds.

\section{The worked pool}

The model is a 64-atom binary rocksalt crystal with atoms of mass 115 u. Unlike pairs have a Morse well at 0.300 nm and like pairs one at 0.424 nm. With trial depths of 0.250 and 0.060 eV, the crystal, placed in the 6\% larger cell used for the disordered structures and heated in steps of 500 K, lost its order at 5500 K. Multiplying both depths by $1100/5500=0.200$ gives 0.050 and 0.012 eV. This would move the limit to 1100 K if all times were also stretched by $\sqrt5$ and the friction reduced by the same factor. Neither was changed, so 1100 K is an estimate. It marks the loss of crystalline order in the expanded cell within a few picoseconds, not a melting point. In the smaller cell of the pool crystals the limit is higher, roughly 1200 to 1400 K on the same scale.

The depths quoted are those of the full Morse wells. In the simulations the force is shifted so that it vanishes at 0.59 nm. This leaves the unlike well about 0.048 eV deep, but the like well only about 0.005 eV deep, with its minimum at 0.432 nm.

Langevin dynamics supplied 60 crystals at 300, 450 and 600 K, 60 liquids at 1200, 1350 and 1500 K, and 30 amorphous structures at 300 K from six quenches. The labels were checked with the Bragg intensity of the simple-cubic lattice, which is 1 for a perfect crystal. Its mean was 0.69 for the crystals, 0.024 for the liquids and 0.020 for the amorphous structures.

Two of the labels need a caution. The second virial coefficient of this model is positive above roughly 490 K, and the critical temperature of a simple fluid lies below the point where that coefficient changes sign. The structures called liquid are therefore a dense supercritical fluid, which would expand if the fixed cell did not confine it. The structures called amorphous are disordered and cold, but not fully arrested: held at 300 K, their root-mean-square displacement relative to the cell centre keeps growing, from about 0.07 nm after 1 ps to about 0.14 nm after 10 ps, while that of a crystal at 300 K stays near 0.06 nm.

Starting from a 300 K crystal, the radius fell from 1.396 at $k=1$ to 0.848, 0.530 and finally 0.220 at $k=12$. The twelve choices comprise three crystals, seven liquids and two amorphous structures. Liquids make up 40\% of the pool but 58\% of the selection. The method does not aim to reproduce populations, so the two shares need not agree. The spread of each class, which could explain the difference, was not measured. Because the selection does not reproduce the populations, it should not be used as it stands for thermal averages.

Among 1000 random sets of twelve, the median radius was 0.307, and 0.4\% of the sets had a smaller radius than the 0.220 found here. The greedy choice is good in this pool without being optimal. All radii and gaps refer to one random realisation of the pool. With other random seeds $R_{12}$ shifts by about 0.02, the gaps $g_C$ by about 0.05 and the atomic radius by several tenths.

A small radius limits an energy error only under a further assumption. If the energy per atom satisfies $|E(x)-E(y)|\le L\,d(x,y)$, assigning each structure the energy of its nearest chosen neighbour makes an error of at most $LR$. No such $L$ exists if two structures share a descriptor but differ in energy. The largest error of this assignment was 41 meV/atom, against a median of 59 meV/atom for the random sets. For scale, the mean liquid and crystal energies differ by $0.022-(-0.119)=0.141$ eV/atom. This is a crude predictor, not the error of a trained potential.

\section{Cost and numerical stability}

Each choice needs $N$ distances of $F$ terms, so $K$ choices cost $O(NKF)$ operations and $O(NF)$ memory. For $N=150$ and $K=12$ this is 1800 distances, against 22\,500 entries in the full matrix. Equation~(\ref{power}) costs the square of the neighbour number per atom if the double sum is used.

Rounding errors do not build up in $m$, because each entry is one computed distance and not a running sum. The minimum of two stored numbers cannot exceed the first, so the stored radius is also monotone in floating-point arithmetic, provided no entry is undefined. Distances should be formed from differences of features. The expansion $|X|^2+|Y|^2-2X\cdot Y$ has an absolute error of order $\epsilon|X|^2$, with $\epsilon$ the machine precision, and so loses distances below about $\sqrt\epsilon\,|X|$. A feature with $s_f=0$ must be dropped before scaling.

\section{Failure modes}

\paragraph{Averages hide atoms.} Replace the feature vector of one atom by another at distance $a$. The structure average then moves by $a/n$. For $a=1.80$ and $n=64$ this is 0.028, well below $R_{12}=0.220$. In a real structure the neighbours' features change as well, but the dilution remains. This is why structure-level selection can leave an unusual atom uncovered, as in the opening numbers. One remedy is to find the atom farthest from all selected atoms and add its whole structure. The atomic radius is again monotone, since each addition enlarges the set of selected atoms. The factor of two no longer follows: $k$ structures now supply $nk$ centres, and $k+1$ separated atoms need not share one.

\paragraph{The pool is not the phase.} For an unseen structure $y$ and any pool member $x$, the triangle inequality gives $m_S(y)\le d(y,x)+m_S(x)$. Choosing the nearest $x$,
\begin{equation}
m_S(y)\le \min_{x\in P}d(y,x)+R(S;P).
\label{unseen}
\end{equation}
Twenty liquid structures from a separate melt lay within 0.216 of the twelve choices. Amorphous structures from a further quench reached 0.259, beyond $R_{12}$. By Eq.~(\ref{unseen}), the farthest of them lies at least $0.2586-0.2201>0.038$ from every pool member. When such structures are added to the pool, $m$ should be computed for them with the old scales. The radius may jump once and is monotone again afterwards.

\paragraph{Outliers come first.} A grossly failed configuration, such as one with atoms scattered at random, tends to lie far from the rest and is then chosen early. A single overlapping pair can go unnoticed: the radial weights used here almost vanish below about 0.15 nm, and the average dilutes what remains. Physical screening, including a check of the shortest interatomic distance, has to precede selection.

\section{Relation to real phase-change alloys}

The bond length near 0.3 nm, the 6\% larger volume of the disordered cell ($1.02^3=1.061$) and the liquid temperatures are roughly in the regime of telluride memory alloys, which melt at very roughly 900 K. Other values are far from typical. The wells are much shallower than real bonds, so the model liquid is a supercritical fluid, unlike the melt of a real telluride. The mean pressures are 1.6 GPa in the crystal, 4.3 GPa in the liquid and 1.7 GPa in the amorphous state. The nominal cooling rate is $1.8\times10^{15}$ K/s, whereas devices cool at very roughly $10^9$ to $10^{11}$ K/s. How slower cooling would shift the radii was not computed. Quantum motion is a small omission for this soft model: in a harmonic single-atom estimate it raises the mean-square displacement at 300 K by 0.4\%.

A further omission is bond alternation. Several tellurides have short and long bonds, roughly 0.28 and 0.32 nm in GeTe. Shifting one sublattice of the ideal model crystal by 0.02 nm along each axis produces such bonds, and places the structure 0.593 from the nearest of the twelve choices, 2.7 times $R_{12}$. This distance does not measure the effect of the distortion, which moves the descriptor by 0.374 from that of the ideal crystal. By the triangle inequality, the distance from the ideal crystal, which has no thermal motion, to its nearest choice lies between $0.5930-0.3744>0.218$ and $0.5930+0.3744<0.968$. The ideal crystal may therefore be even farther away than the distorted one, and in pools generated with other random seeds it is, at about 0.76 against 0.61. A fair test would use distorted crystals with thermal motion. Without it, the covering radius of this pool should not be taken to hold for such an alloy. The numerical output lists the remaining values.

\section*{Numbers as computed}
\begin{verbatim}
atoms per cell: 64; pool structures: 150; features: 30
cell edge, crystal / disordered: 1.200 / 1.224 nm
atomic mass: 115 u; time step: 4 fs
trial Morse depth, unlike / like: 0.250 / 0.060 eV
crystal loses order with trial depths at: 5500 K
depth factor placing this limit at 1100 K: 0.2000
Morse depth used, unlike / like: 0.0500 / 0.0120 eV
Morse minimum, unlike / like: 0.300 / 0.424 nm
Morse stiffness, unlike / like: 20 / 14 1/nm
cutoff, force / descriptor: 0.59 / 0.55 nm
pool quenches rejected because they crystallised: 0
crystal: count 60, Bragg order 0.689, energy -0.119 eV/atom, pressure 1.59 GPa
liquid: count 60, Bragg order 0.024, energy 0.022 eV/atom, pressure 4.29 GPa
amorphous: count 30, Bragg order 0.020, energy -0.083 eV/atom, pressure 1.72 GPa
amorphous energy above 300 K crystal: 55.7 meV/atom
FPS picks, phase, temperature, covering radius after the pick (no unit):
   1 crystal    300 K  1.3955
   2 liquid    1500 K  0.8481
   3 amorphous  300 K  0.5296
   4 crystal    600 K  0.4602
   5 liquid    1200 K  0.3833
   6 liquid    1200 K  0.2834
   7 crystal    450 K  0.2721
   8 liquid    1500 K  0.2588
   9 liquid    1500 K  0.2425
  10 liquid    1500 K  0.2311
  11 amorphous  300 K  0.2255
  12 liquid    1500 K  0.2201
covering radius at k=20: 0.1919
covering radius at k=40: 0.1593
covering radius at k=80: 0.1255
covering radius at k=150: 0.0000
largest change of radius on any addition: -1.05e-06
crystal: gap 0.4180, first picked at k=1, guaranteed by k=5
liquid: gap 0.2636, first picked at k=2, guaranteed by k=8
amorphous: gap 0.2636, first picked at k=3, guaranteed by k=8
subpool size for exhaustive search: 22
subpool k=2: FPS 0.6598, optimum 0.4340, ratio 1.520
subpool k=3: FPS 0.5079, optimum 0.3117, ratio 1.629
subpool k=4: FPS 0.3179, optimum 0.2546, ratio 1.249
k=12 radius over all starts: 0.2070 to 0.2314
k=12 random radius, median / best of 1000: 0.3066 / 0.2126
random sets with smaller radius than FPS: 0.4 %
largest nearest-structure energy difference, FPS / random median: 40.9 / 59.2 meV/atom
five crystal picks, radius in crystal pool / full pool: 0.1673 / 0.9587
atomic-environment radius at k=3 / k=12: 1.802 / 1.802
unseen liquid, largest distance to 12 picks: 0.2151
unseen amorphous, largest distance to 12 picks: 0.2586
cooling rate: 1.80e+15 K/s
distorted crystal bonds: 0.281 and 0.321 nm
distortion distance from ideal crystal / nearest pick: 0.3744 / 0.5930
quantum / classical mean-square displacement at 300 K: 1.0044
\end{verbatim}
